# Gate–drain capacitance and charge of a trench bottom in deep depletion

## What I want and the premises

I want the capacitance between gate and drain of an n-channel trench MOSFET as a function of voltage. From it I want the charge that the gate driver supplies while the drain voltage falls. The overlap is the trench bottom, where the gate faces the n-type drift region through the bottom oxide.

My premises are these.

1. The trench bottom is a flat plate. All quantities depend on the depth $x$ alone, with $x=0$ at the oxide–silicon interface, the oxide at $-t<x<0$ and the drift region at $x>0$. Corners, sidewalls and the field of the body junction are left out.
2. The donor density $N$ is uniform and fully ionised. The drift region is thicker than the depletion layer.
3. The oxide holds no charge, and the bands are flat when drain and gate voltages are equal, $V_D=V_G$. I refer potentials to this condition, so that the gate has potential $V_G$ and the neutral drift region has potential $V_D$.
4. Depletion approximation: electrons are absent for $0<x<W$, and the silicon is neutral for $x>W$.
5. In accumulation the electrons form a sheet at $x=0$, with no band bending in the silicon.
6. The p-type body is tied to the source at zero volts, and $V_G\ge 0$. Holes at the trench bottom share the quasi-Fermi level of the body, follow Boltzmann statistics, and the intrinsic density satisfies $n_i\ll N$. There is no impact ionisation.

I write $V\equiv V_{dg}=V_D-V_G$. The oxide capacitance per overlap area is $C_{ox}=\varepsilon_{ox}/t$, and $\varepsilon_s$ is the permittivity of silicon. With $Q_G$ the charge on the gate per overlap area, I define

$$Q_{gd}=-Q_G,\qquad C_{gd}=-\frac{\partial Q_G}{\partial V_D}\bigg|_{V_G}=\frac{dQ_{gd}}{dV}.$$

The minus sign makes $C_{gd}$ positive: raising the drain draws negative charge onto the gate.

## Why no inversion layer forms

Before I use a depletion charge made of donors alone, I check that holes do not collect under the oxide.

Let the body have acceptor density $N_A$. In the chosen reference its neutral part has potential $-V_{bi}$, with

$$V_{bi}=\frac{k_BT}{q}\ln\frac{N_AN}{n_i^2}.$$

A common hole quasi-Fermi level gives, at a point of potential $\phi$,

$$p=N_A\exp\!\left[-\frac{q(\phi+V_{bi})}{k_BT}\right]=\frac{n_i^2}{N}\exp\!\left(-\frac{q\phi}{k_BT}\right).$$

For $V>0$ the potential rises from the gate towards the drain, as the solution below confirms. Hence $\phi\ge V_G\ge 0$ throughout the silicon under the trench, and

$$p\le \frac{n_i^2}{N}\ll N .$$

The holes drain into the body instead of screening the gate. The depletion layer therefore keeps growing with $V$, which is the meaning of deep depletion here.

## Electrostatics for positive drain–gate voltage

In the depletion layer Poisson's equation reads

$$\frac{d^2\phi}{dx^2}=-\frac{qN}{\varepsilon_s},\qquad 0<x<W.$$

At the edge of the neutral region $\phi(W)=V_D$ and $\phi'(W)=0$. Two integrations give

$$\phi(x)=V_D-\frac{qN}{2\varepsilon_s}(W-x)^2 .$$

The voltage across the silicon is therefore

$$\psi_s=V_D-\phi(0)=\frac{qNW^2}{2\varepsilon_s}.$$

The electric field at the silicon surface is $E(0^+)=-\phi'(0)=-qNW/\varepsilon_s$; it points towards the gate. There is no interface charge, so the displacement is continuous:

$$\varepsilon_{ox}E_{ox}=\varepsilon_sE(0^+)=-qNW .$$

Gauss's law at the gate gives $Q_G=\varepsilon_{ox}E_{ox}=-qNW$, so

$$Q_{gd}=qNW. \tag{1}$$

The uniform oxide field gives the oxide voltage

$$V_{ox}=\phi(0)-V_G=-E_{ox}t=\frac{qNW}{C_{ox}} .$$

This is positive, and $\phi$ rises with $x$ in the silicon as well, which confirms the ordering used for the holes.

The two drops add up to the applied voltage:

$$V=\frac{qNW}{C_{ox}}+\frac{qNW^2}{2\varepsilon_s}. \tag{2}$$

## Solving for the depletion width

I multiply (2) by $2\varepsilon_s/(qN)$ and complete the square:

$$\left(W+\frac{\varepsilon_s}{C_{ox}}\right)^2=\left(\frac{\varepsilon_s}{C_{ox}}\right)^2+\frac{2\varepsilon_sV}{qN}.$$

A width cannot be negative, so I take the positive square root:

$$W=\frac{\varepsilon_s}{C_{ox}}\left[\sqrt{1+\frac{2C_{ox}^2V}{q\varepsilon_sN}}-1\right]. \tag{3}$$

One voltage sets the scale of the nonlinearity. I define

$$V_0=\frac{q\varepsilon_sN}{C_{ox}^2},\qquad s(V)=\sqrt{1+\frac{2V}{V_0}} .$$

Then $W=(\varepsilon_s/C_{ox})(s-1)$, and the two drops become

$$V_{ox}=V_0(s-1),\qquad \psi_s=\frac{V_0}{2}(s-1)^2 .$$

They are equal at $s=3$, that is, at $V=4V_0$. Below this voltage the oxide carries the larger share; above it the silicon does.

## Charge and capacitance

Putting (3) into (1) gives the charge per overlap area for $V\ge 0$:

$$Q_{gd}=\frac{q\varepsilon_sN}{C_{ox}}\left[\sqrt{1+\frac{2C_{ox}^2V}{q\varepsilon_sN}}-1\right]=C_{ox}V_0(s-1). \tag{4}$$

Since $ds/dV=1/(V_0s)$, the derivative is

$$C_{gd}=\frac{C_{ox}}{\sqrt{1+2C_{ox}^2V/(q\varepsilon_sN)}}=\frac{C_{ox}}{s}. \tag{5}$$

I can reach the same result without solving for $W$. Differentiating (2) with $dQ_{gd}=qN\,dW$ gives

$$dV=\left(\frac{1}{C_{ox}}+\frac{W}{\varepsilon_s}\right)dQ_{gd},\qquad \frac{1}{C_{gd}}=\frac{1}{C_{ox}}+\frac{W}{\varepsilon_s}.$$

This is the oxide in series with a silicon layer of thickness $W$. Equation (3) turns the right-hand side into $s/C_{ox}$, in agreement with (5).

Squaring (5) yields a straight line,

$$\frac{1}{C_{gd}^2}=\frac{1}{C_{ox}^2}+\frac{2V}{q\varepsilon_sN},$$

whose slope contains the doping but not the oxide thickness.

## Accumulation and the join at zero

For $V<0$ the gate is above the drain and attracts electrons. By premise 5 the silicon is at $V_D$ up to its surface, so the whole voltage lies across the oxide:

$$Q_{gd}=C_{ox}V,\qquad C_{gd}=C_{ox}\qquad(V<0). \tag{6}$$

At $V=0$ both branches give $Q_{gd}=0$ and $C_{gd}=C_{ox}$. The charge and the capacitance are thus continuous. The slope of the capacitance is not: it is zero on the accumulation side and

$$\frac{dC_{gd}}{dV}\bigg|_{0^+}=-\frac{C_{ox}}{V_0}=-\frac{C_{ox}^3}{q\varepsilon_sN}$$

on the depletion side. This kink follows from premises 4 and 5.

## Two consequences for estimating the charge

**Capacitance times voltage.** A reading of $C_{gd}$ at the voltage $V$ does not give the charge by multiplication. From (4), (5) and $V=V_0(s^2-1)/2$,

$$\frac{Q_{gd}(V)}{V\,C_{gd}(V)}=\frac{2s}{1+s}. \tag{7}$$

The ratio tends to 1 as $V\to0$ and to 2 as $V\to\infty$. For positive $V$ the product $VC_{gd}(V)$ therefore underestimates the charge, by a factor that stays below 2.

**Oxide thickness.** I rewrite (4) with $r=1/C_{ox}$:

$$Q_{gd}=q\varepsilon_sN\left[\sqrt{r^2+\frac{2V}{q\varepsilon_sN}}-r\right].$$

Its derivative with respect to $r$ is negative, because $r$ is smaller than the square root. A thinner oxide thus raises the depletion charge, but towards a finite ceiling:

$$Q_{gd}\to\sqrt{2q\varepsilon_sNV}\qquad(C_{ox}\to\infty). \tag{8}$$

The accumulation charge in (6), at fixed negative $V$, grows in proportion to $C_{ox}$ and has no such ceiling.

## Gate–drain charge during turn-on

At turn-on the drain voltage falls from the supply value $V_{DD}$ to the on-state value $V_{on}$. I take the gate voltage as constant at the plateau value $V_{GP}$ during this fall, with $V_{on}<V_{GP}<V_{DD}$. I also take the rest of the gate charge to depend on $V_G$ alone. It then stays constant, and the driver supplies the change of the overlap charge.

The drain–gate voltage starts at $V_i=V_{DD}-V_{GP}>0$ and ends at $V_f=V_{on}-V_{GP}<0$. The path crosses zero, so I need both branches. Since $Q_G=-Q_{gd}$, the charge supplied per overlap area is

$$\Delta Q=Q_{gd}(V_i)-Q_{gd}(V_f)=C_{ox}V_0(s_i-1)+C_{ox}(V_{GP}-V_{on}),\qquad s_i=s(V_i). \tag{9}$$

The first term removes the depletion layer; the second builds the accumulation layer. For an overlap area $A$ the gate–drain charge is $Q_{GD}=A\,\Delta Q$.

With a constant gate current $I_G$, charge conservation gives

$$I_G=-A\,C_{gd}\frac{dV}{dt}.$$

In depletion $Q_{gd}$ is linear in $s$, so $s$ falls linearly in time:

$$s(t)=s_i-\frac{I_Gt}{AC_{ox}V_0},\qquad V(t)=\frac{V_0}{2}\left[s(t)^2-1\right].$$

The rate of fall is $I_Gs/(AC_{ox})$. It starts at $s_i$ times the value that it has at $V=0$, and in accumulation it stays at that lower value. The drain waveform has a fast parabolic part followed by a slow straight tail.

## Numerical illustration: a trench MOSFET with thin bottom oxide

I take a silicon device rated at 30 V, switching from a supply of 15 V at 300 K. For silicon I use the compiled static dielectric constant 11.7 (300 K, Ioffe Institute). The other device values are assumed parameters of a model:

- bottom oxide of thickness 50 nm and relative permittivity 3.9;
- donor density 2 × 10¹⁶ cm⁻³, with 1500 nm of drift region below the trench;
- plateau voltage 3 V and on-state drain voltage 0.1 V;
- stripe trenches of width 400 nm at a pitch of 1200 nm, in an active area of 0.04 cm²;
- gate current 0.5 A.

**Scales.** The oxide capacitance is $C_{ox}=$ 69.1 nF/cm², and the voltage scale is $V_0=$ 0.696 V.

**Check of the drift thickness.** At the rated voltage with the gate at zero, (3) gives a depletion width of 1250 nm. This is less than the drift region below the trench, so premise 2 holds over the rated range.

**Start of the fall.** Here $V_i=$ 12.0 V, which exceeds $4V_0$; the silicon carries the larger part of the voltage. I find $s_i=$ 5.96 and $W=$ 744 nm. The capacitance has dropped from $C_{ox}$ to 11.6 nF/cm².

**Charge per overlap area.** The two terms of (9) are

| Part | Charge (nC/cm²) |
|---|---|
| Removing the depletion layer | 238 |
| Building the accumulation layer | 200 |
| Sum $\Delta Q$ | 439 |

The product $V_iC_{gd}(V_i)$ would have missed the depletion term by the factor 1.71 of (7).

**Whole device.** Each pitch contains one trench bottom, so the overlap area is the active area times width over pitch, $A=$ 0.0133 cm². The gate–drain charge is

$Q_{GD}=$ **5.85 nC**.

**Timing.** The depletion part lasts 6.35 ns and the accumulation part 5.34 ns. The tail covers 19.5 % of the drain-voltage swing but takes 45.7 % of the time.

**Effect of the thin oxide.** I double the bottom-oxide thickness and keep all other parameters, including $V_{GP}$. The accumulation term halves, while the depletion term is multiplied by 0.848. The sum falls to 302 nC/cm², or 0.689 of its former value. In this model the larger part of the saving comes from the accumulation term.